# Finite-Temperature Fowler Photoyield and Its Value at Threshold: a numerical check

```python
"""
Fowler photoyield of a free-electron metal at finite temperature.

Result under test: the flux of electrons able to escape after adding one
photon energy (at most W) to their normal motion is
    J = m (kT)^2 / (2 pi^2 hbar^3) * f(x),   x = (photon - phi)/kT,
    f(x) = integral_0^inf ln(1 + exp(x-y)) dy,   f(0) = pi^2/12.
phi: work function, mu: chemical potential above the band bottom,
W = mu + phi: surface barrier above the band bottom, T: temperature.
The yield per photon is a*J with a constant coefficient a.
Energies are in eV unless a name says otherwise; fluxes are per cm^2 s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import expit, gamma, hankel1, spence

q, m, hbar = const.e, const.m_e, const.hbar
k_ev = const.k / q
hartree = const.physical_constants["Hartree energy in eV"][0]

phi, mu, T0 = 4.5, 7.0, 300.0
W = phi + mu
kT0 = k_ev * T0
nodes, weights = np.polynomial.legendre.leggauss(240)


def gauss_grid(low, high):
    half = 0.5 * (high - low)
    return low + half * (nodes + 1), half * weights


def fowler(x):
    """Closed form: minus the dilogarithm of -exp(x)."""
    return -spence(1 + np.exp(x))


def fowler_integral(x):
    """The defining integral, by quadrature."""
    return quad(lambda y: np.logaddexp(0, x - y), 0, max(x, 0) + 45,
                epsabs=1e-13, epsrel=1e-11, limit=300)[0]


def momentum_count(photon, T, with_velocity=True):
    """Momentum-space sum over the Fermi distribution, SI units."""
    kT = const.k * T
    e_min = (W - photon) * q
    span = max(photon - phi, 0) * q + 45 * kT
    pz, wz = gauss_grid(np.sqrt(2*m*e_min), np.sqrt(2*m*(e_min + span)))
    pt, wt = gauss_grid(0, np.sqrt(2*m*span))
    energy = (pz[:, None]**2 + pt[None, :]**2) / (2*m)
    occupation = expit((mu*q - energy) / kT)
    speed = pz / m if with_velocity else np.ones_like(pz)
    total = (wz * speed) @ occupation @ (wt * 2*np.pi*pt)
    return 2 * total / (2*np.pi*hbar)**3


def flux_direct(photon, T):
    return momentum_count(photon, T) * 1e-4


def flux_formula(photon, T):
    x = (photon - phi) / (k_ev * T)
    return m*(const.k*T)**2 / (2*np.pi**2*hbar**3) * fowler(x) * 1e-4


# --- the Fowler function -------------------------------------------------
for x in (-6.0, -1.0, 0.0, 0.7, 5.0, 15.0):
    assert abs(fowler_integral(x) / fowler(x) - 1) < 1e-8
    pair = fowler_integral(x) + fowler_integral(-x)
    assert abs(pair - np.pi**2/6 - x**2/2) < 1e-7
f0 = fowler_integral(0.0)
assert abs(f0 - np.pi**2/12) < 1e-9
n = np.arange(1, 100001)
terms = (-1.0)**(n + 1) / n**2
alternating_sum = terms.sum() - 0.5 * terms[-1]
assert abs(alternating_sum - f0) < 1e-8
for j in (1, 2, 3, 6):
    coefficient = quad(lambda t: t*t*np.cos(j*t), -np.pi, np.pi)[0] / np.pi
    assert abs(coefficient - 4*(-1)**j / j**2) < 1e-8
assert abs(fowler_integral(-8.0) / np.exp(-8.0) - 1) < 1e-4

# --- flux formula against the momentum integral --------------------------
for T in (150.0, 300.0, 600.0):
    for excess in (-0.1, 0.0, 0.05, 0.3):
        ratio = flux_direct(phi+excess, T) / flux_formula(phi+excess, T)
        assert abs(ratio - 1) < 1e-6
J0 = flux_direct(phi, T0)
J0_closed = m*(const.k*T0)**2 / (24*hbar**3) * 1e-4
assert abs(J0 / J0_closed - 1) < 1e-7

# cold metal above threshold: quadratic law plus its thermal correction
cold, excess = 30.0, 0.1
cold_law = m*q**2*(excess**2/2 + np.pi**2*(k_ev*cold)**2/6)
cold_law *= 1e-4 / (2*np.pi**2*hbar**3)
assert abs(flux_direct(phi + excess, cold) / cold_law - 1) < 1e-6
equivalent_excess = np.pi * kT0 / np.sqrt(6)
zero_T_flux = m*(equivalent_excess*q)**2 / (4*np.pi**2*hbar**3) * 1e-4
assert abs(zero_T_flux / J0 - 1) < 1e-7


# --- local temperature exponent ------------------------------------------
def exponent_direct(photon, T, h=1e-3):
    up, down = flux_direct(photon, T*(1+h)), flux_direct(photon, T*(1-h))
    return np.log(up/down) / np.log((1+h)/(1-h))


exponents = {}
for excess in (-0.05, 0.0, 0.05):
    x = excess / kT0
    exponents[excess] = exponent_direct(phi + excess, T0)
    predicted = 2 - x*np.log1p(np.exp(x)) / fowler(x)
    assert abs(exponents[excess] - predicted) < 1e-4

# --- density count and isotropic escape cone -----------------------------
eta3 = np.sum((-1.0)**(n + 1) / n**3)
v_threshold = np.sqrt(2*mu*q/m)
density_ratio = momentum_count(phi, T0, False)*v_threshold*1e-4 / J0
density_shift = density_ratio - 1
assert abs(density_shift + kT0/(2*mu)*eta3/f0) < 3e-5
cone = quad(lambda e: expit(-e/kT0)*(1 - np.sqrt(W/(W+e)))/2,
            0, 45*kT0, epsabs=1e-14, epsrel=1e-10)[0]
cone_ratio = cone * 4*W / kT0**2 / (np.pi**2/12)
assert abs(cone_ratio - 1) < 0.01


# --- quantum transmission of the surface ---------------------------------
def image_transmission(outside):
    """Truncated image barrier; outside energy and lengths in atomic units."""
    depth = W / hartree
    z_near, z_far = 1/(4*depth), 4000.0
    k_far = np.sqrt(2*outside + 1/(2*z_far))
    slope = -1 / (4*z_far**2*k_far)
    size = len(outside)
    start = np.concatenate([np.ones(size, complex),
                            1j*k_far - slope/(2*k_far)])

    def wave(z, y):
        return np.concatenate([y[size:], -(2*outside + 1/(2*z))*y[:size]])

    solution = solve_ivp(wave, (z_far, z_near), start, method="DOP853",
                         rtol=1e-8, atol=1e-10)
    assert solution.success
    psi, dpsi = solution.y[:size, -1], solution.y[size:, -1]
    k_in = np.sqrt(2*(depth + outside))
    incident = 0.5 * (psi + dpsi/(1j*k_in))
    return np.imag(np.conj(psi)*dpsi) / (k_in*np.abs(incident)**2)


def step_transmission(outside_ev):
    a, b = np.sqrt(W + outside_ev), np.sqrt(outside_ev)
    return 4*a*b / (a + b)**2


def energy_grid(T):
    """Square-root spacing resolves the abrupt-step threshold."""
    root, w = np.polynomial.legendre.leggauss(80)
    half = 0.5*np.sqrt(45*k_ev*T)
    root, w = half*(root + 1), half*w
    return root**2, 2*root*w


def weighted_yield(transmission, grid, w, T):
    """Energy integral times the kT left by the transverse integral, eV^2."""
    kT = k_ev*T
    return kT*np.sum(w*transmission*np.log1p(np.exp(-grid/kT)))


def weighted_exponent(transmission, grid, w, T, h=0.005):
    up = weighted_yield(transmission, grid, w, T*(1+h))
    down = weighted_yield(transmission, grid, w, T*(1-h))
    return np.log(up/down) / np.log((1+h)/(1-h))


grid, grid_w = energy_grid(T0)
all_transmission = image_transmission(np.append(0.0, grid)/hartree)
D_zero, D_image = all_transmission[0], all_transmission[1:]
z_match = hartree/(4*W)
u = np.sqrt(2*z_match)
psi0, dpsi0 = np.sqrt(z_match)*hankel1(1, u), np.sqrt(0.5)*hankel1(0, u)
k_in0 = np.sqrt(2*W/hartree)
D_hankel = np.imag(np.conj(psi0)*dpsi0)
D_hankel /= k_in0*np.abs(0.5*(psi0 + dpsi0/(1j*k_in0)))**2
assert abs(D_zero - D_hankel) < 5e-4
classical = weighted_yield(1.0, grid, grid_w, T0)
assert abs(classical/(kT0**2) - f0) < 1e-8
image_mean = weighted_yield(D_image, grid, grid_w, T0)/classical
image_exponent = weighted_exponent(D_image, grid, grid_w, T0)
assert abs(image_exponent - 2) < 0.02
D_step = step_transmission(grid)
step_mean = weighted_yield(D_step, grid, grid_w, T0)/classical
step_exponent = weighted_exponent(D_step, grid, grid_w, T0)
cold_grid, cold_w = energy_grid(3.0)
D_cold = step_transmission(cold_grid)
step_exponent_cold = weighted_exponent(D_cold, cold_grid, cold_w, 3.0)
assert abs(step_exponent_cold - 2.5) < 0.01
eta52 = np.sum((-1.0)**(n + 1) / n**2.5)
step_leading = 4*np.sqrt(k_ev*3.0/W)*gamma(1.5)*eta52
step_cold = weighted_yield(D_cold, cold_grid, cold_w, 3.0)/(k_ev*3.0)**2
assert abs(step_cold/step_leading - 1) < 0.02

# --- field, spread and drift ---------------------------------------------
field = 100.0                                   # V/cm
e_squared = q/(4*np.pi*const.epsilon_0)*100      # Gaussian e^2 in eV cm
lowering = np.sqrt(e_squared*field)
barrier = minimize_scalar(
    lambda s: e_squared/(4*np.exp(s)) + field*np.exp(s),
    bounds=(-16, -5), method="bounded", options={"xatol": 1e-9})
assert abs(barrier.fun/lowering - 1) < 1e-8
field_ratio = fowler(lowering/kT0)/f0


def spread_ratio(sigma):
    s = sigma/kT0
    average = quad(lambda t: np.exp(-t*t/2)*fowler(s*t), -8, 8,
                   epsabs=1e-11, limit=200)[0]/np.sqrt(2*np.pi)
    assert abs(average - np.pi**2/12 - s*s/4) < 1e-7
    return average/f0


wavelength = const.h*const.c/(phi*q)*1e9
bandwidth_nm = 1.0
sigma_lamp = phi*bandwidth_nm/wavelength/np.sqrt(8*np.log(2))
sigma_patch = 0.05
lamp_ratio, patch_ratio = spread_ratio(sigma_lamp), spread_ratio(sigma_patch)
drift, T_hot = 1e-4, 350.0
shift = drift*(T_hot - T0)
hot_plain = flux_direct(phi, T_hot)/J0
hot_low = flux_direct(phi - shift, T_hot)/J0
hot_high = flux_direct(phi + shift, T_hot)/J0
assert abs(hot_plain - (T_hot/T0)**2) < 1e-6

# --- worked example -------------------------------------------------------
yield_cal, excess_cal, lamp_power = 1e-5, 0.5, 1e-6
coefficient_a = yield_cal/flux_direct(phi + excess_cal, T0)
yield0 = coefficient_a*J0
photon_rate = lamp_power/(phi*q)
current0 = q*photon_rate*yield0
richardson = q*m*const.k**2/(2*np.pi**2*hbar**3)*1e-4
dark = richardson*T0**2*np.exp(-phi/kT0)

print(f"work function {phi:.2f} eV, chemical potential {mu:.2f} eV")
print(f"barrier above band bottom {W:.2f} eV")
print(f"temperature {T0:.0f} K, kT {kT0*1e3:.3f} meV")
print(f"threshold wavelength {wavelength:.1f} nm")
print(f"f(0) by quadrature {f0:.8f}, pi^2/12 {np.pi**2/12:.8f}")
print(f"threshold flux, momentum integral {J0:.5e} /(cm2 s)")
print(f"threshold flux, closed formula {J0_closed:.5e} /(cm2 s)")
print(f"same flux as arrival current density {q*J0:.4e} A/cm2")
print(f"Richardson constant {richardson:.3f} A/(cm2 K2)")
print(f"equivalent zero-temperature excess {equivalent_excess*1e3:.2f} meV")
print(f"rough yield {yield_cal:.1e} per photon at excess {excess_cal:.2f} eV")
print(f"Fowler function there {fowler(excess_cal/kT0):.3f}")
print(f"coefficient a {coefficient_a:.3e} cm2 s")
print(f"threshold yield {yield0:.3e} electrons per photon")
print(f"lamp power {lamp_power*1e6:.1f} uW, photons {photon_rate:.3e} /s")
print(f"threshold photocurrent {current0*1e15:.2f} fA")
for excess in (-0.10, -0.05, 0.0, 0.05, 0.10, 0.20):
    x = excess/kT0
    y = coefficient_a*flux_direct(phi + excess, T0)
    print(f"excess {excess:+.2f} eV: x {x:+.3f}, f {fowler(x):.5f}, "
          f"yield {y:.3e} per photon")
for T in (300.0, 400.0, 600.0):
    y = coefficient_a*flux_direct(phi, T)
    print(f"threshold yield at {T:.0f} K {y:.3e} per photon")
for excess, value in exponents.items():
    print(f"temperature exponent at excess {excess:+.2f} eV {value:.4f}")
print(f"density-count relative shift {density_shift*100:.3f} %")
print(f"isotropic-cone result / leading pi^2/12 law {cone_ratio:.5f}")
print(f"image-barrier transmission at zero energy {D_zero:.4f}")
print(f"same from Hankel function {D_hankel:.4f}")
print(f"image barrier: mean transmission {image_mean:.4f}")
print(f"image barrier: temperature exponent {image_exponent:.4f}")
print(f"abrupt step: mean transmission {step_mean:.4f}")
print(f"abrupt step: exponent at 300 K {step_exponent:.4f}")
print(f"abrupt step: exponent at 3 K {step_exponent_cold:.4f}")
print(f"field {field:.0f} V/cm: barrier lowering {lowering*1e3:.2f} meV")
print(f"field: threshold yield factor {field_ratio:.4f}")
print(f"lamp width {bandwidth_nm:.1f} nm FWHM: sigma {sigma_lamp*1e3:.2f} meV")
print(f"lamp width: threshold yield factor {lamp_ratio:.4f}")
print(f"rough patch spread {sigma_patch*1e3:.0f} meV rms")
print(f"wide independent patches: threshold yield factor {patch_ratio:.4f}")
print(f"rough work-function drift {drift*1e3:.2f} meV/K in size")
print(f"heating to {T_hot:.0f} K: yield factor, no drift {hot_plain:.4f}")
print(f"same, work function raised by {shift*1e3:.1f} meV {hot_low:.4f}")
print(f"same, work function lowered by {shift*1e3:.1f} meV {hot_high:.4f}")
print(f"thermionic dark current density {dark:.1e} A/cm2")
print("ALL CHECKS PASSED")
```

Printed output:

```
work function 4.50 eV, chemical potential 7.00 eV
barrier above band bottom 11.50 eV
temperature 300 K, kT 25.852 meV
threshold wavelength 275.5 nm
f(0) by quadrature 0.82246703, pi^2/12 0.82246703
threshold flux, momentum integral 5.55211e+25 /(cm2 s)
threshold flux, closed formula 5.55211e+25 /(cm2 s)
same flux as arrival current density 8.8955e+06 A/cm2
Richardson constant 120.173 A/(cm2 K2)
equivalent zero-temperature excess 33.16 meV
rough yield 1.0e-05 per photon at excess 0.50 eV
Fowler function there 188.679
coefficient a 7.851e-34 cm2 s
threshold yield 4.359e-08 electrons per photon
lamp power 1.0 uW, photons 1.387e+12 /s
threshold photocurrent 9.69 fA
excess -0.10 eV: x -3.868, f 0.02079, yield 1.102e-09 per photon
excess -0.05 eV: x -1.934, f 0.13964, yield 7.401e-09 per photon
excess +0.00 eV: x +0.000, f 0.82247, yield 4.359e-08 per photon
excess +0.05 eV: x +1.934, f 3.37564, yield 1.789e-07 per photon
excess +0.10 eV: x +3.868, f 9.10553, yield 4.826e-07 per photon
excess +0.20 eV: x +7.736, f 31.57002, yield 1.673e-06 per photon
threshold yield at 300 K 4.359e-08 per photon
threshold yield at 400 K 7.749e-08 per photon
threshold yield at 600 K 1.744e-07 per photon
temperature exponent at excess -0.05 eV 3.8700
temperature exponent at excess +0.00 eV 2.0000
temperature exponent at excess +0.05 eV 0.8145
density-count relative shift -0.201 %
isotropic-cone result / leading pi^2/12 law 0.99633
image-barrier transmission at zero energy 0.9595
same from Hankel function 0.9595
image barrier: mean transmission 0.9598
image barrier: temperature exponent 2.0003
abrupt step: mean transmission 0.1590
abrupt step: exponent at 300 K 2.4472
abrupt step: exponent at 3 K 2.4945
field 100 V/cm: barrier lowering 3.79 meV
field: threshold yield factor 1.1304
lamp width 1.0 nm FWHM: sigma 6.94 meV
lamp width: threshold yield factor 1.0219
rough patch spread 50 meV rms
wide independent patches: threshold yield factor 2.1370
rough work-function drift 0.10 meV/K in size
heating to 350 K: yield factor, no drift 1.3611
same, work function raised by 5.0 meV 1.1820
same, work function lowered by 5.0 meV 1.5630
thermionic dark current density 2.7e-69 A/cm2
ALL CHECKS PASSED
```
